# Thermionic Current at the Edge of a Two-Dimensional Semiconductor

A metal fills the half-space $x<0$ and touches a thin semiconductor layer along the straight edge $x=0$. Electrons in the layer move freely in the $xy$ plane and occupy one subband, with energy

$$E=U(x)+\frac{\hbar^2(k_x^2+k_y^2)}{2m}.$$

Here $U(x)$ is the local subband bottom. It has the constant value $U_b$ far from the metal and rises to a maximum near the edge. Energies are measured from the Fermi level of the metal, and the maximum of $U$ is the barrier height $\Phi$. The degeneracy is $g$, with $g=2$ for spin alone. The charge of an electron is $-e$, with $e>0$, and current is counted positive when electrons flow from semiconductor to metal. A forward bias $V$ places the semiconductor Fermi level at $+eV$, while $\Phi$ is held fixed.

The model makes three assumptions about transport. The edge is uniform along $y$, so $k_y$ is conserved. Carriers keep their total energy while they cross. Every carrier with enough energy to pass the top does so, and no other carrier crosses. A contact lying on top of the layer, where carriers enter through an area and need not conserve in-plane momentum, is outside this model.

## (a) The current from the semiconductor

**Find the current per unit edge length carried by electrons going from semiconductor to metal, for $\Phi-eV\gg k_BT$.**

**Solution.** In the flat region, the number of states per unit area in $dk_x\,dk_y$ is $g\,dk_x\,dk_y/(2\pi)^2$. Multiplying by the velocity toward the metal gives the number crossing a unit length of line per unit time. Taking the positive direction of $k_x$ toward the metal,

$$J_\rightarrow=\frac{ge}{4\pi^2}\int_{-\infty}^{\infty}dk_y\int_{k_0}^{\infty}dk_x\,\frac{\hbar k_x}{m}\,e^{-(E-eV)/k_BT}.$$

The Boltzmann factor replaces the Fermi function because every contributing state lies many $k_BT$ above the Fermi level.

The lower limit follows from the conservation laws. At the top, the kinetic energy left for motion along $x$ is $E-\Phi-\hbar^2k_y^2/2m$, which must be positive. Hence

$$E>\Phi+\frac{\hbar^2k_y^2}{2m},\qquad \frac{\hbar^2k_0^2}{2m}=\Phi-U_b .$$

At fixed $k_y$, $dE=\hbar^2k_x\,dk_x/m$, so $(\hbar k_x/m)\,dk_x=dE/\hbar$. The velocity cancels the one-dimensional density of states, and the inner integral is

$$\frac1\hbar\int_{\Phi+\hbar^2k_y^2/2m}^{\infty}dE\,e^{-(E-eV)/k_BT}
=\frac{k_BT}{\hbar}\,e^{-(\Phi-eV)/k_BT}\,e^{-\hbar^2k_y^2/2mk_BT}.$$

The remaining integral is a Gaussian:

$$\int_{-\infty}^{\infty}dk_y\,e^{-\hbar^2k_y^2/2mk_BT}=\frac{\sqrt{2\pi mk_BT}}{\hbar}.$$

Multiplying the factors and using $4\pi^2\hbar^2=h^2$ gives

$$J_\rightarrow=A_2T^{3/2}e^{-(\Phi-eV)/k_BT},\qquad
A_2=\frac{ge\sqrt{2\pi m}\,k_B^{3/2}}{h^2}.$$

The depth $U_b$ has dropped out. At given $\Phi$ and $V$, the current depends on the states available at the barrier top, not on the shape of the potential behind it.

## (b) The origin of the power of temperature

**Trace each power of $T$, compare with a three-dimensional contact, and find the prefactor when the carrier density is held fixed instead of $\Phi$.**

**Solution.** Define the thermal wavelength $\lambda=h/\sqrt{2\pi mk_BT}$. The result of part (a) at $V=0$ becomes

$$J_0=ge\,\frac{k_BT}{h}\,\frac1\lambda\,e^{-\Phi/k_BT}.$$

The energy integral supplies $T$, and the one momentum along the edge supplies $1/\lambda\propto T^{1/2}$. A three-dimensional contact has two momenta parallel to its interface, so its current per unit area contains $1/\lambda^2$:

$$J_{3D}=ge\,\frac{k_BT}{h}\,\frac1{\lambda^2}e^{-\Phi/k_BT}
=\frac{2\pi gmek_B^2}{h^3}\,T^2e^{-\Phi/k_BT}.$$

This is the Richardson law. The missing transverse momentum removes one factor $T^{1/2}$. Direct numerical integration of velocity times Fermi occupation, at $\Phi=0.80$ eV and between 290 and 310 K, tests this count: the exponents are 1.50000 in two dimensions and 2.00000 in three.

The same current can be read as density times speed. The two-dimensional density of states is $gm/2\pi\hbar^2$, so a Boltzmann gas whose band bottom lies at $\Phi$ has density

$$n_{top}=\frac{gmk_BT}{2\pi\hbar^2}e^{-\Phi/k_BT}.$$

The average of the forward velocity, with backward carriers counted as zero, is

$$v_{inj}=\sqrt{\frac{m}{2\pi k_BT}}\int_0^\infty dv\,v\,e^{-mv^2/2k_BT}
=\sqrt{\frac{k_BT}{2\pi m}}.$$

Their product reproduces $J_0=en_{top}v_{inj}$: one power of $T$ comes from the density and half a power from the speed.

Now let the sheet density $n$ far from the contact be fixed and nondegenerate. Then $n=(gmk_BT/2\pi\hbar^2)e^{-(U_b-eV)/k_BT}$. Solving for the exponential and substituting it in $J_\rightarrow$ gives

$$J_\rightarrow=en\sqrt{\frac{k_BT}{2\pi m}}\;e^{-(\Phi-U_b)/k_BT}.$$

The prefactor is now proportional to $T^{1/2}$, because the barrier is measured from the band bottom. There is no conflict: at fixed $n$, the distance between the band bottom and the Fermi level changes with temperature. The power $3/2$ belongs to the description in which $\Phi$, measured from the Fermi level, is fixed.

## (c) The return current and the bias law

**The metal has a different mass $m_M$. Find the current it sends back and the net current.**

**Solution.** Take first a model metal whose states, like those of the layer, are labelled by $k_x$ and $k_y$ only. A metal electron also conserves $k_y$ and $E$. To enter the semiconductor it must have $E>\Phi+\hbar^2k_y^2/2m$, where the mass is that of the semiconductor, because the threshold is set by the states at the barrier top. In the metal, $v_x\,dk_x=dE/\hbar$ holds again, so $m_M$ cancels from the energy integral. This requires the metal to have a propagating state at each relevant $E$ and $k_y$, which a deep metal band with $m_M>m$ provides. For spin degeneracy $g=2$ on both sides, the integrals are those of part (a) with the Fermi level at zero:

$$J_\leftarrow=A_2T^{3/2}e^{-\Phi/k_BT}=J_0.$$

For other $g$, the equality at $V=0$ follows from equilibrium, where no net current can flow.

A metal filling a half-space also has states with different $k_z$, so at each $E$ and $k_y$ many metal modes face one subband channel. They cannot all be fully transmitted. Conservation of flux makes the scattering matrix unitary, so the transmission probabilities from all metal modes into the channel add up to the total probability of crossing from the channel into the metal. That probability is one above the threshold, by the assumption applied to electrons arriving from the layer. The return current is therefore again $J_0$. Subtraction gives

$$J=J_0\left(e^{eV/k_BT}-1\right).$$

For reverse bias of many $k_BT/e$, $J\to-J_0$ as long as $\Phi$ stays fixed. For small bias, $J\simeq(eJ_0/k_BT)V$. The zero-bias conductance per unit edge length therefore has a prefactor proportional to $T^{1/2}$, since division by $k_BT$ removes one power.

The independence from the metal mass was tested by integrating the flux of the model metal over $k_x$ and $k_y$, with the free-electron mass, a Fermi energy of 5 eV, and a semiconductor mass of 0.067 free-electron masses. Its ratio to the formula is 1.00000000 at 300 K and $\Phi=0.80$ eV.

## (d) When Boltzmann statistics fail

**Keep the Fermi function at $V=0$ and find the correction to $J_0$. Does a degenerate electron gas far from the contact invalidate the result?**

**Solution.** With $b=(\Phi+\hbar^2k_y^2/2m)/k_BT$, the energy integral is

$$\int_{bk_BT}^{\infty}\frac{dE}{1+e^{E/k_BT}}=k_BT\ln(1+e^{-b}).$$

For $\Phi>0$ the logarithm may be expanded as $\sum_{j\ge1}(-1)^{j+1}e^{-jb}/j$. The Gaussian integral of term $j$ is $\sqrt{2\pi mk_BT/j}/\hbar$. With $z=e^{-\Phi/k_BT}$,

$$J_0=A_2T^{3/2}\sum_{j=1}^{\infty}\frac{(-1)^{j+1}z^j}{j^{3/2}}
=A_2T^{3/2}\left[z-\frac{z^2}{2^{3/2}}+\cdots\right].$$

The sum is $-\mathrm{Li}_{3/2}(-z)$, where $\mathrm{Li}$ is the polylogarithm. The leading relative correction is $-z/2^{3/2}$. For a barrier of only 20 meV at 300 K, direct integration gives 0.869 of the Boltzmann current, so the simple law has begun to fail.

At given $\Phi$, filling of the band bottom does not matter, because those electrons cannot pass the top. It does matter when $\Phi$ is inferred from $n$. Let $n_c=gmk_BT/2\pi\hbar^2$ and let $\eta k_BT$ be the Fermi level measured from the far band bottom. Integrating the Fermi function gives $n=n_c\ln(1+e^\eta)$, hence $e^\eta=e^{n/n_c}-1$. Boltzmann statistics would give $e^\eta=n/n_c$. At fixed $n$ and fixed $\Phi-U_b$, the fixed-density formula in (b) must therefore be multiplied by $(e^{n/n_c}-1)/(n/n_c)$, as long as the Fermi level stays many $k_BT$ below the barrier top.

## (e) An elliptical band

**Let the band be an ellipse tilted with respect to the edge. Which mass enters $A_2$?**

**Solution.** Let $W$ be the inverse of the symmetric mass tensor $M$. At the barrier top,

$$E-\Phi=\frac{\hbar^2}{2}\left(W_{xx}k_x^2+2W_{xy}k_xk_y+W_{yy}k_y^2\right).$$

At fixed $k_y$, $v_x=(1/\hbar)\partial E/\partial k_x$, so $v_xdk_x=dE/\hbar$ still holds. Carriers moving toward the metal cover all energies above the minimum with respect to $k_x$. Setting the derivative to zero gives $k_x=-W_{xy}k_y/W_{xx}$, and substitution gives

$$E_{min}-\Phi=\frac{\hbar^2k_y^2}{2}\left(W_{yy}-\frac{W_{xy}^2}{W_{xx}}\right)=\frac{\hbar^2k_y^2}{2M_{yy}}.$$

The last step uses the inverse of a two-by-two matrix, $M_{yy}=W_{xx}/(W_{xx}W_{yy}-W_{xy}^2)$. Thus $m$ is replaced by $M_{yy}$, and the temperature exponent is unchanged.

For $M_{xx}=0.30$, $M_{xy}=0.15$ and $M_{yy}=0.60$ free-electron masses, direct integration agrees with this rule to a ratio of 1.000000. Using $1/W_{yy}$ instead makes the flux 1.069 times the formula.

## (f) From one subband to a thick film

**Add the higher subbands of a film of thickness $L$. What happens to the exponent when the film is thick?**

**Solution.** Assume that the same lateral potential acts on every subband. For hard walls the levels are $E_j=\hbar^2\pi^2j^2/2mL^2$, and $\Phi$ is now measured to the three-dimensional band bottom at the barrier top. The subband currents add:

$$J=A_2T^{3/2}e^{-\Phi/k_BT}\sum_{j=1}^{\infty}e^{-aj^2},\qquad
a=\frac{\hbar^2\pi^2}{2mL^2k_BT}=\frac{\pi\lambda^2}{4L^2}.$$

For $a\ll1$, the trapezoidal rule gives $\tfrac12+\sum_{j\ge1}e^{-aj^2}\simeq\int_0^\infty e^{-aj^2}dj=\tfrac12\sqrt{\pi/a}$. Therefore

$$\sum_{j=1}^{\infty}e^{-aj^2}\simeq\frac L\lambda-\frac12 .$$

The leading term multiplies the current by $L/\lambda\propto T^{1/2}$. The result is $J\simeq LJ_{3D}$, with prefactor $T^2$. The next term gives a relative reduction $\lambda/2L$, due to the exclusion of electrons from the walls.

For the GaAs mass used below, $\lambda=16.63$ nm at 300 K. With $L=2000$ nm the predicted ratio to the three-dimensional law is $1-16.63/4000=0.9958$, which is also the value of the explicit subband sum. The $3/2$ law therefore needs subband spacings of several $k_BT$; thinness in the geometrical sense is not enough.

## (g) Extracting a barrier from measured currents

**What barrier results from plotting $\ln(J_0/T^2)$ against $1/k_BT$? What if $\Phi$ itself varies linearly with temperature?**

**Solution.** Let $\beta=1/k_BT$. From part (a),

$$\ln\frac{J_0}{T^2}=\ln A_2-\frac12\ln T-\beta\Phi .$$

Since $d\ln T/d\beta=-k_BT$, the apparent barrier, which is minus the slope, is

$$-\frac{d}{d\beta}\ln\frac{J_0}{T^2}=\Phi-\frac{k_BT}{2}.$$

A fit to directly integrated currents from 250 to 350 K gives 0.7873 eV for a true barrier of 0.8000 eV. Plotting $J_0/T^{3/2}$ returns 0.8000 eV.

The plot is a poor way to determine the exponent itself. Over this range $T^{1/2}$ changes by a factor $\sqrt{350/250}=1.18$, while the Boltzmann factor for 0.80 eV changes by about $4\times10^4$. A small error in the barrier can hide the difference in powers.

If $\Phi=\Phi_0-\alpha T$, then

$$e^{-\Phi/k_BT}=e^{\alpha/k_B}e^{-\Phi_0/k_BT}.$$

The correct plot returns $\Phi_0$, and its intercept gives $A_2e^{\alpha/k_B}$. The exponent remains $3/2$. For $\alpha=0.20$ meV/K, a rough size, the apparent prefactor is 10.2 times $A_2$. A measured prefactor therefore does not test $A_2$ unless the drift of the barrier is known.

## (h) An edge contact to a GaAs quantum well

**Evaluate the current at 300 K for $m=0.067$ free-electron masses, $g=2$, $\Phi=0.80$ eV and $V=0.40$ V. The well is 8 nm wide, with a confining step of 0.23 eV and $n=3\times10^{11}$ cm$^{-2}$. Is one subband enough?**

**Solution.** The prefactor is $A_2=0.02319$ A m$^{-1}$ K$^{-3/2}$, so

$$A_2T^{3/2}=0.02319\times300^{3/2}=120.5\ \mathrm{A/m}.$$

With $k_BT=25.85$ meV, the Boltzmann factor is $3.636\times10^{-14}$. The saturation current is

$$J_0=120.5\times3.636\times10^{-14}=4.38\times10^{-12}\ \mathrm{A/m}.$$

The forward factor is $e^{0.40/0.025852}\simeq5.24\times10^6$, which gives $J=2.30\times10^{-5}$ A/m, or 23 pA per micrometre of edge. Multiplying the three-dimensional law by the well width, at the same $\Phi$, would give only $8/16.63=0.48$ of this value.

The two lowest levels of the finite well lie at 44.3 and 162.9 meV above the well bottom. Refining the mesh from 0.10 to 0.05 nm moves the first by 0.01 meV. Their separation is $4.59\,k_BT$, so the second subband adds $e^{-4.59}=1.0\%$ to the current. All levels in a 60 nm box add 1.2%, and a 90 nm box raises this by 0.14 percentage points.

These values, and the exponent below, assume a parabolic band with the GaAs mass in the confining layers as well. With a rough mass of 0.092 free-electron masses in those layers and the nonparabolicity used in part (i), the two levels move to about 40 and 150 meV, and the second subband, whose in-plane mass is also larger, adds about 1.5%. One subband still carries nearly all the current.

The exponent is more sensitive than the current. Writing $Z=\sum_je^{-(E_j-E_1)/k_BT}$, differentiation gives

$$\frac{d\ln Z}{d\ln T}=\frac{1}{Z}\sum_j\frac{E_j-E_1}{k_BT}e^{-(E_j-E_1)/k_BT}.$$

The second level alone contributes about $4.59\times0.010=0.05$. With all levels in the 60 nm box, the local exponent near 300 K is 1.56. It rises by about 0.01 for each further 30 nm of box, because the number of states above the confining step grows with the thickness of the layers around the well.

## (i) What the ideal barrier leaves out

**Estimate the corrections from image force, tunnelling, band shape and scattering, and judge the contact as a device.**

**Solution.** The formulas for fields in this part are in Gaussian units. For a uniform field of magnitude $F$ near the edge and dielectric constant $\varepsilon$, the image force changes the barrier to

$$U(x)=\Phi-eFx-\frac{e^2}{4\varepsilon x}.$$

Setting $U'(x)=0$ gives $x_m=\sqrt{e/4\varepsilon F}$. Both subtracted terms then equal $\tfrac12\sqrt{e^3F/\varepsilon}$, so the lowering is

$$\Delta\Phi=\sqrt{\frac{e^3F}{\varepsilon}}.$$

A sheet of charge density $en$ has a field scale $F_0=2\pi en/\varepsilon$. With $\varepsilon=12.9$, this is 0.021 MV/cm. The true edge field is not uniform and has not been solved here, so $F_0$ and $5F_0$ serve as two trial values. The lowering is 15 meV at $F_0$ and 34 meV at $5F_0$, which multiplies the current by 1.8 and 3.8.

Tunnelling was estimated with a semiclassical transmission probability $1/(1+e^{2S})$ below the top, where $S=\int\sqrt{2m(U-E)}\,dx/\hbar$ between the turning points, and a parabolic barrier above it. This estimate omits reflection at the metal. It gives further factors of 1.05 and 1.85. Without that reflection, the two effects together would raise the current about 1.9 times at $F_0$ and 7 times at $5F_0$, relative to a fixed 0.80 eV barrier. Reflection depends on the band structure of the metal. For a model metal with its band bottom 5 eV below the Fermi level, solving the one-dimensional wave equation across the barrier gives total factors of about 1.2 and 6 with the free-electron mass and $\psi'/m$ continuous. With the semiconductor mass in the metal, the factors are about 0.4 and 2. The semiclassical factors are therefore not predictions of the net change.

The other estimates are as follows.

- **Degeneracy.** At fixed $n$ and fixed $\Phi-U_b$, the factor from part (d) is 1.24. It is not an extra correction to the currents in (h), where $\Phi$ was given.
- **Nonparabolicity.** For $E(1+\alpha_KE)=\hbar^2k^2/2m$, let $E$ be measured from the well bottom, so that it includes the confinement energy, kept at 44.3 meV for $k_y=0$. With a rough $\alpha_K=0.6$ eV$^{-1}$, the integral over $k_y$, and with it the prefactor, rises by about 4% at fixed $\Phi$.
- **Scattering.** A rough mobility of 6000 cm$^2$/Vs gives a mean free path $\sqrt{k_BT/m}\,(m\mu/e)$ of 60 nm. At $F_0$ the field alone would lower the barrier by $k_BT$ over 12 nm. The image force flattens the top and stretches this distance to about 15 nm, still well below the mean free path, so most carriers should cross this region unscattered.
- **Breakdown.** The larger trial field is 0.26 of a rough breakdown field of 0.4 MV/cm.

The chosen density, mobility and well width are ordinary for GaAs quantum wells, and 0.8 eV is a typical rough barrier for metals on bulk n-type GaAs. That value is measured to the band edge, while $\Phi$ here is measured to the subband bottom. Adding the 44 meV confinement energy would lower the currents about 5.5 times. A real etched edge need not have a uniform barrier. A change of 50 meV alters the current by $e^{50/25.85}\simeq7$, as much as the strongest field correction above. The calculated picoamperes are thus an order-of-magnitude estimate for a device, although the ideal formula is evaluated precisely.

As an interconnect contact, this barrier is unsuitable. Its ideal zero-bias resistance times edge length is $k_BT/eJ_0\simeq6\times10^{15}$ $\Omega\,\mu$m. Lowering $\Phi$ to 0.10 eV, with all else in the ideal model fixed, gives $J_0\simeq2.5$ $\mu$A/$\mu$m and about $10^4$ $\Omega\,\mu$m. A much lower resistance requires a still lower barrier, where part (d) applies, or a barrier thin enough for tunnelling to dominate. The $T^{3/2}$ Boltzmann law then no longer describes the contact. The numerical output lists the main inputs and results for the 0.80 eV barrier.

## Values computed for the example and the checks

```
Mass: 0.067 m0; temperature: 300 K
Barrier: 0.80 eV; forward bias: 0.40 V
Well width: 8.0 nm; confining step: 0.23 eV
Sheet density: 3.0e+11 cm^-2; permittivity: 12.9
Thermal energy kT: 25.85 meV
Prefactor A2: 0.02319 A m^-1 K^-1.5
A2*T^1.5: 120.48 A/m = 120.48 uA/um
Boltzmann factor: 3.636e-14
Saturation current: 4.380e-12 A/m = 4.380e-18 A/um
Forward current: 2.297e-05 A/m = 22.97 pA/um
Direct semiconductor flux / formula: 1.00000000
Direct metal flux / formula: 1.00000000
Direct net biased current / formula: 0.99999993
Density above barrier top: 2.631e-02 cm^-2
Injection speed: 1.039e+07 cm/s
Temperature exponent, 2D direct: 1.50000
Temperature exponent, 3D direct: 2.00000
3D Richardson constant: 8.052 A cm^-2 K^-2
Thermal wavelength: 16.63 nm
3D law times well width / 2D law: 0.481
Film 2000 nm, subband sum / 3D law: 0.9958
Film temperature exponent: 2.0021
Low barrier for statistics test: 20 meV
Low barrier, Fermi / Boltzmann current: 0.869
Tilted band test masses xx, xy, yy: 0.3, 0.15, 0.6 m0
Tilted band, flux / formula with M_yy: 1.000000
Tilted band, flux / formula with 1/W_yy: 1.0690
Fit range: 250 to 350 K
Barrier from J/T^1.5 plot: 0.80000 eV
Barrier from J/T^2 plot: 0.78730 eV
Barrier drift (rough): 0.20 meV/K
Drifting barrier, fitted intercept barrier: 0.8600 eV
Drifting barrier, prefactor multiplied by: 10.18
Well levels 1 and 2: 44.30, 162.93 meV
Level 1 mesh shift, 0.10 to 0.05 nm: 0.0098 meV
All levels / lowest subband current: 1.0119
Shift of that ratio, box 60 to 90 nm: 0.00137
Well exponent with all levels: 1.560
Fermi level minus subband bottom: -17.22 meV
Barrier top minus far subband bottom: 0.7828 eV
Fixed density, Fermi / Boltzmann current: 1.239
Nonparabolicity (rough): 0.6 1/eV
Nonparabolic / parabolic prefactor: 1.0375
Edge field: 0.0210 MV/cm
  image lowering: 15.33 meV
  current factor from lowering: 1.81
  further factor from tunnelling: 1.052
Edge field: 0.1052 MV/cm
  image lowering: 34.27 meV
  current factor from lowering: 3.76
  further factor from tunnelling: 1.851
Mobility (rough): 6000 cm2/Vs
Mean free path: 59.5 nm
Distance of kT drop at lower field: 12.3 nm
Breakdown field (rough): 0.4 MV/cm
Higher edge field / breakdown field: 0.263
```
